**Rank-one RPA model: secular roots, interlacing and zero-point shift**

Excitations with gaps $d_i$ and couplings $v_i$ interact through $(g/2)F^2$, with $F=\sum_i v_i(b_i+b_i^\dagger)$. For $g>0$, distinct gaps and nonzero couplings, the frequencies $\Omega_i$ solve $1=2g\sum_i d_iv_i^2/(\Omega^2-d_i^2)$ and interlace the gaps, with one root above them all. The program asserts that the secular roots and strength shares agree with those of the full RPA matrix, and that interlacing, the bounds on the top root and the negative sign of the correlation energy hold in 200 random models. It also asserts that the zero-point shift from the roots equals the frequency integral and the ground energy of the boson Hamiltonian diagonalized in a truncated number-state space. Further assertions cover equal gaps, vanishing couplings, the weak-coupling limit, the attractive collapse and the convergence of the expansion in $g$. In the four-level example the top root lies at 0.757 hartree and carries 90% of the energy-weighted strength of $F$, but supplies 49% of the zero-point shift of 0.159 hartree. The correlation energy is −0.066 hartree, about half the second-order value in magnitude.

## Numerical verification

```python
"""
Rank-one RPA model: H = sum_i d_i b_i^+ b_i + (g/2) F^2,
F = sum_i v_i (b_i + b_i^+), gaps d_i > 0, real couplings v_i.
Results under test, for g > 0, distinct gaps and nonzero v_i:
  secular equation   1 = 2 g sum_i d_i v_i^2 / (Omega^2 - d_i^2)
  interlacing        d_1 < Omega_1 < d_2 < ... < d_n < Omega_n
  zero-point shift   (1/2) sum (Omega_i - d_i)
                     = (1/2 pi) int_0^inf ln eps(i w) dw,
  eps(i w) = 1 + 2 g sum_i d_i v_i^2 / (w^2 + d_i^2).
The correlation energy is the shift minus the first-order energy
(g/2) sum v_i^2. Energies are in hartree; v_i is dimensionless.
Independent roads: the full RPA matrix built from A and B, and
diagonalization of H in a truncated space of boson number states.
"""
from itertools import product
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.sparse import csr_matrix, diags
from scipy.sparse.linalg import eigsh

HARTREE_EV = physical_constants["Hartree energy in eV"][0]


def secular_roots(d, v, g):
    """Roots of the secular equation for g > 0, one per bracket."""
    w2 = d * v**2
    poles = d**2
    top = poles[-1] + 2 * g * w2.sum() * (1 + 1e-9)
    ends = np.append(poles[1:], top)

    def f(s):
        return 1 - 2 * g * np.sum(w2 / (s - poles))

    roots = []
    for low, high in zip(poles, ends):
        margin = 1e-11 * (high - low)
        roots.append(brentq(f, low + margin, high - margin,
                            xtol=1e-15, rtol=1e-14))
    return np.sqrt(np.array(roots))


def rpa_matrix(d, v, g):
    B = g * np.outer(v, v)
    A = np.diag(d) + B
    return np.block([[A, B], [-B, -A]])


def matrix_frequencies(d, v, g):
    values = np.linalg.eigvals(rpa_matrix(d, v, g))
    assert np.max(np.abs(values.imag)) < 1e-7
    return np.sort(values.real[values.real > 0])


def matrix_shares(d, v, g):
    """Energy-weighted strength of F in each mode, from X and Y."""
    values, vectors = np.linalg.eig(rpa_matrix(d, v, g))
    n = len(d)
    keep = [k for k in np.argsort(values.real) if values[k].real > 0]
    shares = []
    for k in keep:
        X, Y = vectors[:n, k].real, vectors[n:, k].real
        amplitude2 = (v @ (X + Y))**2 / (X @ X - Y @ Y)
        shares.append(values[k].real * amplitude2 / np.sum(d * v**2))
    return np.array(shares)


def formula_shares(d, v, g, roots):
    w2 = d * v**2
    sums = np.array([np.sum(w2 / (r**2 - d**2)**2) for r in roots])
    return 1 / (4 * g**2 * w2.sum() * sums)


def eps_minus_one(w, d, v, g):
    return 2 * g * np.sum(d * v**2 / (w**2 + d**2))


def frequency_integral(function):
    value = quad(function, 0, np.inf, epsabs=1e-12, epsrel=1e-10,
                 limit=400)[0]
    return value / (2 * np.pi)


def correlation_from_roots(d, v, g):
    shift = 0.5 * np.sum(secular_roots(d, v, g) - d)
    return shift - 0.5 * g * np.sum(v**2)


def second_order(d, v, g):
    pair_sum = np.add.outer(d, d)
    return -0.5 * g**2 * np.sum(np.outer(v**2, v**2) / pair_sum)


def series_term(order, d, v, g):
    sign = (-1)**(order + 1)
    return sign / order * frequency_integral(
        lambda w: eps_minus_one(w, d, v, g)**order)


def number_states(modes, cap):
    states = [s for s in product(range(cap + 1), repeat=modes)
              if sum(s) <= cap]
    return sorted(states, key=lambda s: (sum(s), s))


def boson_problem(d, v, g, cap):
    """H projected on states with at most cap quanta, and F there."""
    small = number_states(len(d), cap)
    large = number_states(len(d), cap + 1)
    index = {s: k for k, s in enumerate(large)}
    rows, cols, data = [], [], []
    for col, state in enumerate(small):
        for i, n in enumerate(state):
            for step, factor in ((1, n + 1), (-1, n)):
                if factor == 0:
                    continue
                new = state[:i] + (n + step,) + state[i + 1:]
                rows.append(index[new])
                cols.append(col)
                data.append(v[i] * np.sqrt(factor))
    F = csr_matrix((data, (rows, cols)), shape=(len(large), len(small)))
    H = diags(np.array(small) @ d) + 0.5 * g * (F.T @ F)
    return H.tocsr(), F[:len(small), :]


# ---------------- the worked example ----------------
d = np.array([0.30, 0.40, 0.50, 0.60])
v = np.array([1.0, 0.8, 0.6, 0.5])
g = 0.20
S = np.sum(d * v**2)
roots = secular_roots(d, v, g)
shares = formula_shares(d, v, g, roots)
shift = 0.5 * np.sum(roots - d)
first = 0.5 * g * np.sum(v**2)
e_corr = shift - first

# Full RPA matrix: frequencies and strengths
assert np.allclose(roots, matrix_frequencies(d, v, g), atol=1e-9)
assert np.allclose(shares, matrix_shares(d, v, g), atol=1e-8)
assert abs(shares.sum() - 1) < 1e-9

# Interlacing, bounds and sign of the correlation energy, many models
rng = np.random.default_rng(7)
models_tested = 0
for trial in range(200):
    n = int(rng.integers(2, 8))
    dr = 0.1 + np.cumsum(rng.uniform(0.05, 0.3, n))
    vr = rng.uniform(0.3, 1.5, n) * rng.choice([-1, 1], n)
    gr = rng.uniform(0.01, 1.0)
    om = matrix_frequencies(dr, vr, gr)
    assert len(om) == n
    assert np.all(om > dr) and np.all(om[:-1] < dr[1:])
    assert np.allclose(om, secular_roots(dr, vr, gr), atol=1e-8)
    Sr = np.sum(dr * vr**2)
    mean_square = np.sum(dr**3 * vr**2) / Sr
    assert mean_square + 2 * gr * Sr <= om[-1]**2 + 1e-9
    assert om[-1]**2 <= dr[-1]**2 + 2 * gr * Sr + 1e-9
    assert 0.5 * np.sum(om - dr - gr * vr**2) < 0
    models_tested += 1

# Roots trapped on a gap: repeated gap, or a vanishing coupling
trapped = matrix_frequencies(np.array([0.3, 0.4, 0.4, 0.6]), v, g)
assert np.min(np.abs(trapped - 0.4)) < 1e-7
trapped = matrix_frequencies(d, np.array([1.0, 0.0, 0.6, 0.5]), g)
assert np.min(np.abs(trapped - 0.4)) < 1e-7

# Equal gaps: one root moves, the others stay
d_equal = 0.40
equal = matrix_frequencies(np.full(4, d_equal), v, g)
equal_top = np.sqrt(d_equal**2 + 2 * g * d_equal * np.sum(v**2))
assert np.allclose(equal[:-1], d_equal, atol=1e-7)
assert abs(equal[-1] - equal_top) < 1e-8

# Zero-point shift and correlation energy by frequency integral
shift_int = frequency_integral(
    lambda w: np.log1p(eps_minus_one(w, d, v, g)))
corr_int = frequency_integral(
    lambda w: np.log1p(eps_minus_one(w, d, v, g))
    - eps_minus_one(w, d, v, g))
assert abs(shift_int - shift) < 1e-8
assert abs(corr_int - e_corr) < 1e-8
eps0 = 1 + eps_minus_one(0.0, d, v, g)
root_product = np.prod(roots**2 / d**2)
assert abs(root_product - eps0) < 1e-9

# Boson Hamiltonian, diagonalized without any RPA formula
cap = 18
H, F = boson_problem(d, v, g, cap)
start = np.random.default_rng(1).normal(size=H.shape[0])
energies, states = eigsh(H, k=4, which="SA", ncv=60, v0=start)
order = np.argsort(energies)
energies, states = energies[order], states[:, order]
fock_roots = energies[1:] - energies[0]
assert abs(H[0, 0] - first) < 1e-12
assert abs(energies[0] - shift) < 1e-6
assert np.allclose(fock_roots, roots[:3], atol=1e-5)
fock_share = fock_roots[0] * (states[:, 1] @ (F @ states[:, 0]))**2 / S
assert abs(fock_share - shares[0]) < 1e-5

# Leading order in g: the ratio tends to one (linear term removed)
ratio = [correlation_from_roots(d, v, x) / second_order(d, v, x)
         for x in (1e-3, 5e-4)]
assert abs(2 * ratio[1] - ratio[0] - 1) < 2e-4

# Attraction: displaced root below, collapse at the critical coupling
g_crit = -1 / (2 * np.sum(v**2 / d))
g_att = -0.05
attractive = matrix_frequencies(d, v, g_att)
assert np.all(attractive < d) and np.all(attractive[1:] > d[:-1])
before = np.linalg.eigvals(rpa_matrix(d, v, 0.99 * g_crit))
after = np.linalg.eigvals(rpa_matrix(d, v, 1.01 * g_crit))
assert np.max(np.abs(before.imag)) < 1e-7
assert np.max(np.abs(after.imag)) > 1e-3

# Expansion in g: converges inside |g_crit|, grows outside
g_in = 0.05
assert g_in < abs(g_crit) < g
partial = sum(series_term(k, d, v, g_in) for k in range(2, 41))
assert abs(partial - correlation_from_roots(d, v, g_in)) < 1e-8
term10, term20 = (abs(series_term(k, d, v, g)) for k in (10, 20))
assert term20 > term10

# Weak coupling: a top root exists but is not collective
g_weak = 0.002
weak_roots = secular_roots(d, v, g_weak)
weak_shares = matrix_shares(d, v, g_weak)
assert weak_roots[-1] > d[-1] and weak_shares[-1] < 0.5
assert shares[-1] > 0.5

# ---------------- printed numbers ----------------
print("Coupling g = %.3f hartree" % g)
for i in range(4):
    print("i=%d: gap %.2f hartree, v %.1f, d*v^2 %.4f hartree"
          % (i + 1, d[i], v[i], d[i] * v[i]**2))
print("S = sum d*v^2 = %.4f hartree" % S)
print("sum v^2 = %.4f" % np.sum(v**2))
for i in range(4):
    print("Root %d: %.6f hartree, half shift %.6f hartree, share %.4f"
          % (i + 1, roots[i], 0.5 * (roots[i] - d[i]), shares[i]))
terms = 2 * g * d * v**2 / (roots[-1]**2 - d**2)
print("Secular terms at top root:", " ".join("%.5f" % t for t in terms))
print("Their sum = %.6f" % terms.sum())
low = np.sqrt(np.sum(d**3 * v**2) / S + 2 * g * S)
high = np.sqrt(d[-1]**2 + 2 * g * S)
print("Bounds on top root: %.6f and %.6f hartree" % (low, high))
print("Top root = %.4f eV" % (roots[-1] * HARTREE_EV))
print("eps(0) = %.6f, product of (root/gap)^2 = %.6f"
      % (eps0, root_product))
print("Sum of gaps = %.6f hartree" % d.sum())
print("Sum of roots = %.6f hartree" % roots.sum())
print("Zero-point shift from roots = %.6f hartree" % shift)
print("Zero-point shift from integral = %.6f hartree" % shift_int)
print("Zero-point shift = %.4f eV" % (shift * HARTREE_EV))
print("Top root's part of the shift = %.4f"
      % (0.5 * (roots[-1] - d[-1]) / shift))
print("First-order energy = %.6f hartree" % first)
print("Correlation energy = %.6f hartree" % e_corr)
print("Correlation energy from integral = %.6f hartree" % corr_int)
print("Correlation energy = %.4f eV" % (e_corr * HARTREE_EV))
print("Second-order energy = %.6f hartree" % second_order(d, v, g))
print("Boson space: at most %d quanta, %d states" % (cap, H.shape[0]))
print("Boson ground energy = %.6f hartree" % energies[0])
print("Boson excitations: %.6f %.6f %.6f hartree" % tuple(fock_roots))
print("Boson strength share of root 1 = %.4f" % fock_share)
g_small = 0.02
print("g = %.3f hartree: correlation %.6f, second order %.6f hartree"
      % (g_small, correlation_from_roots(d, v, g_small),
         second_order(d, v, g_small)))
print("g = %.3f hartree: top root %.6f hartree, share %.4f"
      % (g_weak, weak_roots[-1], weak_shares[-1]))
print("Equal gaps %.2f hartree, g = %.2f hartree: moved root %.6f hartree"
      % (d_equal, g, equal[-1]))
print("Critical attractive coupling = %.6f hartree" % g_crit)
print("g = %.3f hartree: roots %s hartree"
      % (g_att, " ".join("%.6f" % r for r in attractive)))
print("Random models tested for interlacing: %d" % models_tested)
print("ALL CHECKS PASSED")
```

Printed output:

```
Coupling g = 0.200 hartree
i=1: gap 0.30 hartree, v 1.0, d*v^2 0.3000 hartree
i=2: gap 0.40 hartree, v 0.8, d*v^2 0.2560 hartree
i=3: gap 0.50 hartree, v 0.6, d*v^2 0.1800 hartree
i=4: gap 0.60 hartree, v 0.5, d*v^2 0.1500 hartree
S = sum d*v^2 = 0.8860 hartree
sum v^2 = 2.2500
Root 1: 0.343878 hartree, half shift 0.021939 hartree, share 0.0132
Root 2: 0.456539 hartree, half shift 0.028269 hartree, share 0.0292
Root 3: 0.560717 hartree, half shift 0.030359 hartree, share 0.0533
Root 4: 0.757177 hartree, half shift 0.078588 hartree, share 0.9042
Secular terms at top root: 0.24828 0.24775 0.22269 0.28127
Their sum = 1.000000
Bounds on top root: 0.736778 and 0.845222 hartree
Top root = 20.6038 eV
eps(0) = 3.428000, product of (root/gap)^2 = 3.428000
Sum of gaps = 1.800000 hartree
Sum of roots = 2.118310 hartree
Zero-point shift from roots = 0.159155 hartree
Zero-point shift from integral = 0.159155 hartree
Zero-point shift = 4.3308 eV
Top root's part of the shift = 0.4938
First-order energy = 0.225000 hartree
Correlation energy = -0.065845 hartree
Correlation energy from integral = -0.065845 hartree
Correlation energy = -1.7917 eV
Second-order energy = -0.132802 hartree
Boson space: at most 18 quanta, 7315 states
Boson ground energy = 0.159155 hartree
Boson excitations: 0.343878 0.456539 0.560717 hartree
Boson strength share of root 1 = 0.0132
g = 0.020 hartree: correlation -0.001189, second order -0.001328 hartree
g = 0.002 hartree: top root 0.600508 hartree, share 0.1749
Equal gaps 0.40 hartree, g = 0.20 hartree: moved root 0.721110 hartree
Critical attractive coupling = -0.082372 hartree
g = -0.050 hartree: roots 0.208645 0.375614 0.487093 0.591204 hartree
Random models tested for interlacing: 200
ALL CHECKS PASSED
```
